\section*{Question}

I am modelling the O~$1s\to\pi^*$ resonance of O$_2$ as an electronic transition between two displaced harmonic potentials. The vibrational lines are so broad that they merge into one peak. How do I derive the line weights, including the effect of temperature? Where does the centroid lie relative to the 0--0 line, and which width do the vibrations contribute? I would also like to see what the merged peak looks like for definite parameters.

\section*{Answer}

\subsection*{Premises and conventions}

The derivation rests on the following premises.

\begin{enumerate}
\item There is one electronic ground state $g$ and one core-excited state $e$. The Born--Oppenheimer separation holds, and rotation is left out.
\item The nuclei move along one coordinate $q$, the bond length measured from its equilibrium value in $g$. The reduced mass $M$ is half the mass of one oxygen atom.
\item Both potentials are harmonic with the same angular frequency $\omega$, and the minimum of $e$ is displaced by $d$:
\begin{equation}
V_g=\tfrac12 M\omega^2q^2,\qquad V_e=E_{00}+\tfrac12M\omega^2(q-d)^2 .
\label{eq:pot}
\end{equation}
\item The electronic transition moment does not depend on $q$ (Condon approximation).
\item The core-excited state decays at the rate $\Gamma/\hbar$, which does not depend on $q$ either.
\item The light is weak and monochromatic with photon energy $E$, and its resonant term alone is kept. The vibration in $g$ is in thermal equilibrium at temperature $T$.
\end{enumerate}

Since the frequencies are equal, the zero-point energies cancel, and $E_{00}$ is the energy of the 0--0 line. The width $\Gamma$ is a full width at half maximum. Expanding $V_e$ in eq.~\eqref{eq:pot} gives
\begin{equation}
V_e-V_g=E_{00}+\tfrac12M\omega^2d^2-Fq,\qquad F=M\omega^2d .
\label{eq:gap}
\end{equation}
Here $F=-V_e'(0)$ is the force that acts on the bond coordinate in the excited state at the ground-state geometry.

\subsection*{Step 1: why each line is a Lorentzian}

Let $|m_g\rangle$ and $|n_e\rangle$ be the vibrational states in the two potentials. Start from $|m_g\rangle$ and take its energy as zero. By the Condon approximation the light couples it to $|n_e\rangle$ with strength $v\langle n_e|m_g\rangle$, where $v$ is a constant. To first order in $v$, the excited amplitude $c_n$ obeys
\begin{equation}
i\hbar\,\dot c_n=\left(E_{nm}-\tfrac{i}{2}\Gamma\right)c_n+v\langle n_e|m_g\rangle e^{-iEt/\hbar},
\end{equation}
with $E_{nm}=E_{00}+(n-m)\hbar\omega$. The homogeneous solution decays as $e^{-\Gamma t/2\hbar}$. What remains is the driven solution
\begin{equation}
c_n=\frac{v\langle n_e|m_g\rangle}{E-E_{nm}+i\Gamma/2}\,e^{-iEt/\hbar}.
\end{equation}

In this steady state, absorption replaces the population lost by decay. The loss rate is $\Gamma/\hbar$ times the total excited population. Because $\Gamma$ does not depend on $q$ and the states $|n_e\rangle$ are orthonormal, that population is $\sum_n|c_n|^2$, without cross terms between different vibrational levels. The absorption rate is therefore
\begin{equation}
\frac{\Gamma}{\hbar}\sum_n|c_n|^2=\frac{2\pi|v|^2}{\hbar}\sum_n|\langle n_e|m_g\rangle|^2L_\Gamma(E-E_{nm}),
\end{equation}
\begin{equation}
L_\Gamma(x)=\frac{\Gamma/2\pi}{x^2+\Gamma^2/4},\qquad \int_{-\infty}^{\infty}L_\Gamma(x)\,dx=1 .
\end{equation}

Average over the thermal populations $p_m$ and divide by the prefactor. All transitions with the same $k=n-m$ coincide in energy, so the normalised spectrum is
\begin{equation}
A(E)=\sum_{k=-\infty}^{\infty}W_k\,L_\Gamma(E-E_{00}-k\hbar\omega),
\label{eq:spec}
\end{equation}
\begin{equation}
W_k=\sum_{m}p_m\,|\langle (m+k)_e|m_g\rangle|^2,
\end{equation}
where terms with $m+k<0$ are absent. The rate is taken at fixed field amplitude. The absorbed power carries one further factor $E$, so $A(E)$ is proportional to the cross section divided by the photon energy.

\subsection*{Step 2: the weights at zero temperature}

Define the lowering operator of the ground-state oscillator, with $p$ the momentum conjugate to $q$:
\begin{equation}
a=\sqrt{\frac{M\omega}{2\hbar}}\left(q+\frac{ip}{M\omega}\right),\qquad [a,a^\dagger]=1 .
\end{equation}
The excited oscillator has $q-d$ in place of $q$. Its lowering operator is
\begin{equation}
b=a-\alpha,\qquad \alpha=d\sqrt{\frac{M\omega}{2\hbar}} .
\end{equation}
Call $S=\alpha^2$. With $d=F/(M\omega^2)$ this is
\begin{equation}
S=\frac{M\omega d^2}{2\hbar}=\frac{F^2}{2M\hbar\omega^3}.
\label{eq:S}
\end{equation}

At $T=0$ the initial state is $|0_g\rangle$, for which $a|0_g\rangle=0$ and hence $b|0_g\rangle=-\alpha|0_g\rangle$. Since $\langle n_e|=\langle0_e|b^n/\sqrt{n!}$,
\begin{equation}
\langle n_e|0_g\rangle=\frac{(-\alpha)^n}{\sqrt{n!}}\,\langle0_e|0_g\rangle .
\end{equation}
The states $|n_e\rangle$ are complete, so the squared overlaps add up to one:
\begin{equation}
1=|\langle0_e|0_g\rangle|^2\sum_{n=0}^\infty\frac{S^n}{n!}=|\langle0_e|0_g\rangle|^2e^{S}.
\end{equation}
This fixes $|\langle0_e|0_g\rangle|^2=e^{-S}$, and the weights form a Poisson distribution:
\begin{equation}
W_n=e^{-S}\frac{S^n}{n!},\qquad n=0,1,2,\dots\qquad(T=0).
\label{eq:poisson}
\end{equation}

\subsection*{Step 3: all temperatures at once}

At $T>0$ it is convenient to collect the weights in the generating function
\begin{equation}
G(t)=\sum_kW_k\,e^{-ik\omega t}=\left\langle e^{i\omega t\,a^\dagger a}\,e^{-i\omega t\,b^\dagger b}\right\rangle .
\label{eq:Gdef}
\end{equation}
The angle brackets denote the thermal average in $g$. The second form follows on inserting the complete set $|n_e\rangle$, because the two exponentials then give $e^{im\omega t}$ and $e^{-in\omega t}$.

Let $D(\beta)=\exp(\beta a^\dagger-\beta^*a)$. Its action is $D(\alpha)\,a\,D(\alpha)^\dagger=a-\alpha=b$. Therefore
\begin{equation}
e^{-i\omega t\,b^\dagger b}=D(\alpha)\,e^{-i\omega t\,a^\dagger a}\,D(-\alpha).
\end{equation}
Free evolution turns $a^\dagger$ into $a^\dagger e^{i\omega t}$, so the operator in eq.~\eqref{eq:Gdef} becomes
\begin{equation}
e^{i\omega t\,a^\dagger a}D(\alpha)e^{-i\omega t\,a^\dagger a}D(-\alpha)=D(\alpha e^{i\omega t})\,D(-\alpha).
\end{equation}

The commutator of the two exponents is a number. The Baker--Campbell--Hausdorff formula then reads
\begin{equation}
D(\beta)D(\gamma)=D(\beta+\gamma)\,e^{(\beta\gamma^*-\beta^*\gamma)/2}.
\end{equation}
For $\beta=\alpha e^{i\omega t}$ and $\gamma=-\alpha$ the phase factor is $e^{-iS\sin\omega t}$. The combined displacement $\lambda=\alpha(e^{i\omega t}-1)$ has
\begin{equation}
|\lambda|^2=2S(1-\cos\omega t).
\end{equation}

For an operator $X$ linear in $a$ and $a^\dagger$, Bloch's theorem for a harmonic oscillator in thermal equilibrium states $\langle e^X\rangle=e^{\langle X^2\rangle/2}$. With $X=\lambda a^\dagger-\lambda^*a$ and the mean occupation $\bar n=1/(e^{\hbar\omega/k_BT}-1)$,
\begin{equation}
\langle X^2\rangle=-|\lambda|^2\langle a^\dagger a+aa^\dagger\rangle=-|\lambda|^2(2\bar n+1).
\end{equation}
Write $\theta=\hbar\omega/(2k_BT)$, so that $2\bar n+1=\coth\theta$. The result is
\begin{equation}
G(t)=\exp\left[-S\coth\theta\,(1-\cos\omega t)-iS\sin\omega t\right].
\label{eq:G}
\end{equation}

To read off the weights, set $z=e^{-i\omega t}$ and use $\bar n+1=e^{\theta}/(2\sinh\theta)$ and $\bar n=e^{-\theta}/(2\sinh\theta)$:
\begin{equation}
G=e^{-S\coth\theta}\exp\left[\frac{S}{2\sinh\theta}\left(e^\theta z+\frac{1}{e^\theta z}\right)\right].
\end{equation}
The modified Bessel functions have the generating series $\exp[\tfrac x2(y+1/y)]=\sum_kI_k(x)y^k$. Comparing powers of $z$ yields
\begin{equation}
W_k=e^{-S\coth\theta}\,e^{k\theta}\,I_k\!\left(\frac{S}{\sinh\theta}\right),\qquad I_{-k}=I_k .
\label{eq:bessel}
\end{equation}
Lines with $k<0$ start from thermally excited levels. For $T\to0$ one has $\theta\to\infty$, and $I_k(x)\to(x/2)^{k}/k!$ for $k\ge0$. Equation~\eqref{eq:bessel} then returns the Poisson weights \eqref{eq:poisson}, while the weights with $k<0$ vanish.

\subsection*{Step 4: centroid and variance}

Let $\varepsilon=k\hbar\omega$ be the energy of a line relative to the 0--0 line. Since $G(t)=\langle e^{-i\varepsilon t/\hbar}\rangle_W$, where the average uses the weights $W_k$, its logarithm begins as
\begin{equation}
\ln G=-\frac{i t}{\hbar}\,\langle\varepsilon\rangle_W-\frac{t^2}{2\hbar^2}\,\mathrm{var}(\varepsilon)+\dots
\end{equation}
Equation~\eqref{eq:G} expands as
\begin{equation}
\ln G=-iS\omega t-\tfrac12S\coth\theta\,(\omega t)^2+\dots
\end{equation}
Equating the coefficients gives
\begin{equation}
\langle\varepsilon\rangle_W=S\hbar\omega,\qquad
\mathrm{var}(\varepsilon)=S(\hbar\omega)^2\coth\frac{\hbar\omega}{2k_BT}.
\label{eq:moments}
\end{equation}
The centroid does not move with temperature, whereas the variance grows with it.

Both results have a direct meaning. By eq.~\eqref{eq:S}, $S\hbar\omega=\tfrac12M\omega^2d^2$, so eq.~\eqref{eq:gap} places the centroid at the vertical energy $V_e(0)-V_g(0)$. The energy gap fluctuates around this value by $-Fq$. The thermal average of $q^2$ is $(\hbar/2M\omega)\coth\theta$, and thus
\begin{equation}
F^2\langle q^2\rangle=\frac{\hbar F^2}{2M\omega}\coth\theta=S(\hbar\omega)^2\coth\theta .
\end{equation}
The vibrational variance is the squared force times the mean-square bond-length fluctuation.

These moments belong to the weights $W_k$, not to the broadened curve $A(E)$. For large $|x|$ the product $x^2L_\Gamma(x)$ tends to $\Gamma/2\pi$, so the second moment of a Lorentzian diverges. Computing a variance from $A(E)$ over a finite window would give a number that depends on the window.

\subsection*{Step 5: when the lines merge}

The Fourier transform of $L_\Gamma$ is $e^{-\Gamma|t|/2\hbar}$. The transform of the whole spectrum is therefore
\begin{equation}
\int A(E)\,e^{-i(E-E_{00})t/\hbar}\,dE=G(t)\,e^{-\Gamma|t|/2\hbar}.
\end{equation}
Suppose the instrument convolves $A(E)$ with a normalised Lorentzian of full width $\Gamma_i$. Convolution multiplies the transforms, so $\Gamma$ is replaced by
\begin{equation}
\Gamma_t=\Gamma+\Gamma_i .
\end{equation}
A modulation of the spectrum with period $\hbar\omega$ appears in the transform at $t=2\pi/\omega$. There $G=1$, and the magnitude of the transform relative to $t=0$ is
\begin{equation}
R=e^{-\pi\Gamma_t/\hbar\omega}.
\label{eq:R}
\end{equation}
The modulation fades exponentially with the ratio of line width to line spacing.

\subsection*{Numerical illustration: a model of O$_2$ with merged lines}

The atomic mass is 15.995~amu and the temperature is 300~K. The remaining parameters are assumed: a common vibrational quantum $\hbar\omega=$ 0.15~eV, a bond elongation $d=$ 0.12~\AA, a core width $\Gamma=$ 0.15~eV and an instrument width $\Gamma_i=$ 0.2~eV. The results below are those of this model.

\textbf{Coupling.} The reduced mass is $M=$ 7.997~amu, and eq.~\eqref{eq:S} gives
\begin{center}
$S=$ 2.07, \quad $F=$ 5.17~eV/\AA.
\end{center}

\textbf{Weights.} Equation~\eqref{eq:bessel} gives:
\begin{center}
\begin{tabular}{cc}
$k$ & $W_k$\\
\hline
$-1$ & 7.88 × 10⁻⁴\\
0 & 0.127\\
1 & 0.261\\
2 & 0.270\\
3 & 0.186\\
4 & 0.0964\\
5 & 0.0399
\end{tabular}
\end{center}

\textbf{Moments.} The centroid lies $S\hbar\omega=$ 0.310~eV above the 0--0 line. The thermal factor is $\coth\theta=$ 1.006, and the vibrational standard deviation is 0.216~eV.

\textbf{Merged peak.} The total line width is $\Gamma_t=$ 0.350~eV, larger than the spacing, and eq.~\eqref{eq:R} gives $R=$ 6.55 × 10⁻⁴. I summed eq.~\eqref{eq:spec} over $k=-5,\dots,25$ with $\Gamma_t$ in place of $\Gamma$. Sampled in steps of one fifth of $\hbar\omega$ across all these lines, the slope of the sum changes sign once, so the samples show a single maximum. That maximum lies 0.269~eV above the 0--0 line, and the full width at half maximum of the peak is 0.711~eV.

The maximum lies below the centroid of the weights. Reading the peak position as $S\hbar\omega$ would therefore give too small an $S$ in this model. 